# Two-dimensional scattering by charged dislocation lines with in-plane screening: a numerical check

```python
"""Charged dislocation lines crossing a two-dimensional electron gas.
Result under test (atomic units, thin sheet, Born approximation):
  U(q) = 4 pi nL / (kappa q (q + qs)),  qs = 2 M / kappa
  1/tau = 4 pi N M nL^2 I(a) / (kappa^2 kF^4),  a = qs/(2 kF)
  I(a) = int_0^1 du / ((u+a)^2 sqrt(1-u^2))
nL: trapped electrons per length; N: lines per area; M: mass ratio;
kappa: dielectric constant; kF: Fermi wave number; eta = nL/kF.
Transport cross-section sigma: kF*sigma = 4 pi a^2 eta^2 I(a) in Born.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import struve, y0, ellipkm1, digamma, expit

pi = np.pi
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def angular_integral(a):
    """Closed form of I(a)."""
    if abs(a - 1) < 1e-8:
        return 2 / 3
    if a < 1:
        return 1/(a*(1 - a*a)) - a*np.arccosh(1/a)/(1 - a*a)**1.5
    return a*np.arccos(1/a)/(a*a - 1)**1.5 - 1/(a*(a*a - 1))


def screened_shape(x):
    """Struve H0 minus Bessel Y0, with its large-x series."""
    x = np.asarray(x, float)
    near = np.minimum(x, 40.0)
    far = np.maximum(x, 40.0)
    series = 2/(pi*far)*(1 - 1/far**2 + 9/far**4)
    return np.where(x < 40, struve(0, near) - y0(near), series)


# ---------- closed form and its limits
for a_test in (0.1, 0.5, 1.0, 3.0):
    direct = quad(lambda p: 1/(np.sin(p) + a_test)**2, 0, pi/2)[0]
    assert abs(direct/angular_integral(a_test) - 1) < 1e-7


def density_exponent(a):
    """d ln(mobility)/d ln(n) at fixed nL; a and eta scale as n^(-1/2)."""
    def log_mobility(log_n):
        scale = np.exp(-log_n/2)
        return -np.log((a*scale)**2*scale**2*angular_integral(a*scale))
    return (log_mobility(1e-3) - log_mobility(-1e-3))/2e-3


assert abs(density_exponent(100.0) - 1) < 0.02
assert abs(density_exponent(1e-3) - 1.5) < 0.01

# ---------- Fourier transforms of point charge, screened line and strain
q_t, z_t = 1.3, 0.6
point = mp.quadosc(lambda r: r*mp.besselj(0, q_t*r)/mp.sqrt(r*r + z_t**2),
                   [0, mp.inf], omega=q_t)
assert abs(float(point) - np.exp(-q_t*z_t)/q_t) < 1e-5
line = quad(lambda z: 2*pi/q_t*np.exp(-q_t*z), 0, np.inf)[0]*2
assert abs(line - 4*pi/q_t**2) < 1e-7
hankel = mp.quadosc(lambda q: mp.besselj(0, 1.5*q)/(q + 1),
                    [0, mp.inf], omega=1.5)
assert abs(float(hankel) - pi/2*float(screened_shape(1.5))) < 1e-5
strain_ft = mp.quadosc(lambda r: mp.besselj(1, r), [0, mp.inf], omega=1)
assert abs(float(strain_ft) - 1) < 1e-5

# ---------- real-space self-consistency: line plus induced sheet charge
r1, r2 = 0.7, 2.0


def ring(r, rp):
    return 4*ellipkm1(((r - rp)/(r + rp))**2)/(r + rp)


def sheet_integrand(rp):
    return rp*float(screened_shape(rp))*(ring(r1, rp) - ring(r2, rp))


edges = [0, r1, r2, 20, 2000]
sheet = sum(quad(sheet_integrand, lo, hi, limit=200)[0]
            for lo, hi in zip(edges[:-1], edges[1:]))
left = float(screened_shape(r1) - screened_shape(r2))
right = -2/pi*np.log(r1/r2) - sheet/(2*pi)
assert abs(left - right) < 1e-5


# ---------- static response of the gas, momenta in kF, energies in EF
def response(q, theta):
    """Polarizability over M/pi at temperature theta = kT/EF."""
    q = np.asarray(q, float)
    chem = theta*np.log(np.expm1(1/theta))
    v, w = gauss(0, 1, 60)
    energy = q[..., None]**2/4*(1 - v*v)
    slope = 1/(4*theta*np.cosh((energy - chem)/(2*theta))**2)
    return -np.expm1(-1/theta) - (q[..., None]**2/2*v*v*slope) @ w


def response_from_sum(q, theta, cells=1000, edge=5.0):
    step = 2*edge/cells
    k = -edge + step*(np.arange(cells) + 0.5)
    kx, ky = np.meshgrid(k, k, indexing="ij")
    chem = theta*np.log(np.expm1(1/theta))
    plus = expit((chem - (kx + q/2)**2 - ky**2)/theta)
    minus = expit((chem - (kx - q/2)**2 - ky**2)/theta)
    return np.sum((minus - plus)/(2*kx*q))*step**2/pi


for q_test in (0.8, 2.2):
    assert abs(response_from_sum(q_test, 0.2)
               - float(response(q_test, 0.2))) < 1e-4
assert abs(response_from_sum(1.0, 0.03) - 1) < 1e-3


# ---------- phase shifts: radial equation on a logarithmic grid
def transport_sum(etas, a=None, waves=26):
    """kF*sigma from phase shifts; a=None means the pure 1/r potential."""
    etas = np.asarray(etas, float)[:, None]
    h, x_end, gap = 5e-4, 80.0, 40
    count = int(np.log(x_end/1e-5)/h)
    x = np.exp(np.log(1e-5) + h*np.arange(count))
    m = np.arange(waves)

    def shape(r):
        return 2/r if a is None else 2*pi*a*screened_shape(2*a*r)

    f = m**2 + (x**2)[:, None, None]*(
        etas*shape(x)[:, None, None] - 1)
    weight = 1 - h*h*f/12
    coef = 2 + h*h*f/weight
    z_old = weight[0]*np.ones_like(f[0])
    z_now = weight[1]*np.exp(m*h)
    z_mark = None
    for i in range(1, count - 1):
        z_old, z_now = z_now, coef[i]*z_now - z_old
        if i + 1 == count - 1 - gap:
            z_mark = z_now
    wave = np.sqrt(-f[-gap - 1:])
    delta = h*(wave.sum(axis=0) - (wave[0] + wave[-1])/2)
    s1 = z_mark/weight[-gap - 1]*np.sqrt(wave[0])
    s2 = z_now/weight[-1]*np.sqrt(wave[-1])
    phase = np.arctan2(np.sin(delta)*s2, np.cos(delta)*s2 - s1)
    s, w = gauss(0, 1/x[-1], 12)
    p = np.sqrt(1 - etas[:, :, None]*shape(1/s)
                - (m[:, None]*s)**2)
    outside = (2*m[:-1] + 1)*((1/(p[:, :-1] + p[:, 1:])) @ w)
    jump = phase[:, 1:] - phase[:, :-1] - outside
    e = etas[:, 0]
    rest = e*np.imag(digamma(waves - 0.5 + 1j*e))
    return 4*(np.sum(np.cos(jump)**2, axis=1) + rest)


coulomb_eta = np.array([0.2, 1.0])
coulomb = transport_sum(coulomb_eta)
assert np.allclose(coulomb, 2*pi*coulomb_eta*np.tanh(pi*coulomb_eta),
                   rtol=5e-3)
for a_test in (0.3, 0.5, 3.0):
    weak = transport_sum([0.02, -0.02], a_test).mean()
    born = 4*pi*a_test**2*0.02**2*angular_integral(a_test)
    assert abs(weak/born - 1) < 1e-2

# ---------- worked example, rough GaN-type channel
mass, kappa = 0.2, 9.5
n_cm2, N_cm2, nL_nm = 1e13, 1e9, 0.5
n_au = n_cm2*1e-14*bohr_nm**2
N_au = N_cm2*1e-14*bohr_nm**2
nL_au = nL_nm*bohr_nm
kF = np.sqrt(2*pi*n_au)
kF_nm = kF/bohr_nm
EF_eV = kF**2/(2*mass)*hartree_eV
qs = 2*mass/kappa
a = qs/(2*kF)
eta = nL_au/kF
I_a = angular_integral(a)
rate_au = 4*pi*N_au*mass*nL_au**2*I_a/(kappa**2*kF**4)
time_au = sc.physical_constants["atomic unit of time"][0]
tau_s = time_au/rate_au
mobility = sc.e*tau_s/(mass*sc.m_e)*1e4
compact = sc.e/sc.hbar/(4*pi*N_cm2*a**2*eta**2*I_a)
assert abs(compact/mobility - 1) < 1e-6

# golden rule in SI units, integrated over the scattering angle
m_si, k_si = mass*sc.m_e, kF_nm*1e9
qs_si = m_si*sc.e**2/(2*pi*sc.epsilon_0*kappa*sc.hbar**2)


def golden(angle):
    q = 2*k_si*np.sin(angle/2)
    u_q = sc.e**2*nL_nm*1e9/(sc.epsilon_0*kappa*q*(q + qs_si))
    return (u_q/1e-37)**2*2*np.sin(angle/2)**2


rate_si = (N_cm2*1e4*m_si/(2*pi*sc.hbar**3)*1e-74
           * 2*quad(golden, 0, pi)[0])
assert abs(rate_si*tau_s - 1) < 1e-5


# total Born rate over transport rate with a smallest momentum transfer
def total_ratio(u_min):
    def integrand(log_u):
        u = np.exp(log_u)
        return 1/(u*(u + a)**2*np.sqrt(1 - u*u))
    low = quad(integrand, np.log(u_min), np.log(0.5), limit=200)[0]
    high = quad(lambda p: 1/(np.sin(p)**2*(np.sin(p) + a)**2),
                pi/6, pi/2)[0]
    return (low + high)/(2*I_a)


assert abs(total_ratio(5e-6)/total_ratio(1e-5) - 2) < 0.01
spacing_nm = 1e7/np.sqrt(N_cm2)
ratio_total = total_ratio(1/(2*kF_nm*spacing_nm))

# phase shifts for the example and for an almost full line
nL_full = 2.0
etas = np.array([eta, nL_full/kF_nm])
exact = transport_sum(etas, a)
born_sums = 4*pi*a**2*etas**2*I_a
exact_over_born = exact/born_sums
mobility_exact = mobility/exact_over_born[0]


def depletion_radius(strength):
    return brentq(lambda x: 2*pi*a*strength*float(screened_shape(2*a*x))
                  - 1, 1e-12, 1e3)/kF_nm


core = [depletion_radius(e) for e in etas]


# ---------- neglected effects, as factors on the thin-sheet Born mobility
def form_factor(x):
    return (8 + 9*x + 3*x*x)/(8*(1 + x)**3)


def pair_density(zp, z):
    return 2*(z*z*np.exp(-z)/2)*(zp*zp*np.exp(-zp)/2)*np.exp(-1.2*(z - zp))


form_numeric = dblquad(pair_density, 0, 50, 0, lambda z: z)[0]
assert abs(form_numeric - form_factor(1.2)) < 1e-6
gate_line = 0.15*sum(quad(lambda z: np.exp(-0.3*abs(4 - z))
                          - np.exp(-0.3*(4 + z)), lo, hi)[0]
                     for lo, hi in ((0, 4), (4, 120)))
assert abs(gate_line - (1 - np.exp(-1.2))) < 1e-7

phi, w_phi = gauss(0, pi/2, 200)
u = np.sin(phi)


def mobility_factor(b=None, exchange=False, theta=0.0, gate=None):
    """b: inverse thickness, gate: distance, both scaled with kF."""
    def angle_sum(k):
        k = k[:, None]
        q = 2*k*u
        s = 2*a*np.ones_like(q)
        top = 1.0
        if b is not None:
            s = s*form_factor(q/b)
        if exchange:
            s = s*(1 - 0.5*q/np.sqrt(q*q + 1))
        if theta:
            s = s*response(q, theta)
        if gate is not None:
            s = s*(1 - np.exp(-2*q*gate))
            top = (1 - np.exp(-q*gate))**2
        return (top/(u + s/(2*k))**2) @ w_phi
    if not theta:
        return I_a/angle_sum(np.array([1.0]))[0]
    energy, w = gauss(0, 1 + 25*theta, 160)
    chem = theta*np.log(np.expm1(1/theta))
    slope = 1/(4*theta*np.cosh((energy - chem)/(2*theta))**2)
    assert abs(np.sum(w*energy*slope) - 1) < 1e-6
    return I_a*np.sum(w*energy**3*slope/angle_sum(np.sqrt(energy)))


assert abs(mobility_factor() - 1) < 1e-8
b_nm, gate_nm, temperature = 1.25, 20.0, 300.0
kT_eV = sc.k*temperature/sc.e
theta = kT_eV/EF_eV
f_thick = mobility_factor(b=b_nm/kF_nm)
f_exchange = mobility_factor(exchange=True)
f_warm = mobility_factor(theta=theta)
f_gate = mobility_factor(gate=gate_nm*kF_nm)
f_all = mobility_factor(b=b_nm/kF_nm, exchange=True, theta=theta)
a_heavy = 1.1*a
f_mass = a**2*I_a/(a_heavy**2*angular_integral(a_heavy))

# strain of edge dislocations: deformation potential, Burgers length, Poisson
D_eV, burgers_nm, poisson = 8.0, 0.32, 0.3
strain_amp = (D_eV/hartree_eV*burgers_nm/bohr_nm
              * (1 - 2*poisson)/(1 - poisson))
strain_ratio = (0.5*(strain_amp*kappa*2*kF/(4*pi*nL_au))**2
                * np.sum(w_phi*u*u/(u + a)**2)/I_a)

# ---------- output
print(f"mass ratio M = {mass}, dielectric constant = {kappa}")
print(f"electron density n = {n_cm2:.1e} cm^-2")
print(f"dislocation density N = {N_cm2:.1e} cm^-2")
print(f"line charge nL = {nL_nm} electrons/nm")
print(f"Fermi wave number kF = {kF_nm:.4f} nm^-1")
print(f"Fermi energy = {EF_eV:.4f} eV")
print(f"screening wave number qs = {qs/bohr_nm:.4f} nm^-1")
print(f"a = qs/(2 kF) = {a:.4f}")
print(f"eta = nL/kF = {eta:.4f}")
print(f"angular integral I(a) = {I_a:.4f}")
print(f"Born kF*sigma_tr = {born_sums[0]:.4f}")
print(f"Born transport time = {tau_s*1e12:.2f} ps")
print(f"Born mobility = {mobility:.4e} cm2/Vs")
print(f"exponent dln(mu)/dln(n) = {density_exponent(a):.3f}")
print(f"phase-shift kF*sigma_tr = {exact[0]:.4f}")
print(f"phase-shift/Born rate, nL=0.5/nm = {exact_over_born[0]:.3f}")
print(f"phase-shift mobility = {mobility_exact:.4e} cm2/Vs")
print(f"nearly full line: nL = {nL_full} /nm, eta = {etas[1]:.3f}")
print(f"phase-shift/Born rate, full line = {exact_over_born[1]:.3f}")
print(f"radius where U=EF, nL=0.5/nm = {core[0]:.3f} nm")
print(f"radius where U=EF, full line = {core[1]:.3f} nm")
print(f"pure 1/r, eta=1: phase-shift kF*sigma = {coulomb[1]:.4f}")
print(f"pure 1/r, eta=1: Born kF*sigma = {2*pi**2:.4f}")
print(f"mean line spacing = {spacing_nm:.1f} nm")
print(f"total/transport Born rate, q>1/spacing = {ratio_total:.0f}")
print("Factors on the thin-sheet Born mobility:")
print(f"  thickness, b = {b_nm} nm^-1, depth {3/b_nm:.2f} nm: {f_thick:.3f}")
print(f"  exchange in screening (Hubbard): {f_exchange:.3f}")
print(f"  temperature {temperature:.0f} K, kT/EF = {theta:.3f}: {f_warm:.3f}")
print(f"  metal gate at {gate_nm:.0f} nm: {f_gate:.3f}")
print(f"  mass 10 percent heavier: {f_mass:.3f}")
print(f"  thickness, exchange and 300 K together: {f_all:.3f}")
print(f"Born mobility with these three = {mobility*f_all:.4e} cm2/Vs")
print(f"strain inputs: D = {D_eV} eV, Burgers length = {burgers_nm} nm")
print(f"strain input: Poisson ratio = {poisson}")
print(f"edge strain rate/charge rate (Born) = {strain_ratio:.3f}")
print("all good")
```

It prints:

```
mass ratio M = 0.2, dielectric constant = 9.5
electron density n = 1.0e+13 cm^-2
dislocation density N = 1.0e+09 cm^-2
line charge nL = 0.5 electrons/nm
Fermi wave number kF = 0.7927 nm^-1
Fermi energy = 0.1197 eV
screening wave number qs = 0.7957 nm^-1
a = qs/(2 kF) = 0.5019
eta = nL/kF = 0.6308
angular integral I(a) = 1.6452
Born kF*sigma_tr = 2.0721
Born transport time = 83.37 ps
Born mobility = 7.3318e+05 cm2/Vs
exponent dln(mu)/dln(n) = 1.386
phase-shift kF*sigma_tr = 2.6743
phase-shift/Born rate, nL=0.5/nm = 1.291
phase-shift mobility = 5.6809e+05 cm2/Vs
nearly full line: nL = 2.0 /nm, eta = 2.523
phase-shift/Born rate, full line = 0.468
radius where U=EF, nL=0.5/nm = 1.179 nm
radius where U=EF, full line = 6.158 nm
pure 1/r, eta=1: phase-shift kF*sigma = 6.2595
pure 1/r, eta=1: Born kF*sigma = 19.7392
mean line spacing = 316.2 nm
total/transport Born rate, q>1/spacing = 581
Factors on the thin-sheet Born mobility:
  thickness, b = 1.25 nm^-1, depth 2.40 nm: 0.589
  exchange in screening (Hubbard): 0.749
  temperature 300 K, kT/EF = 0.216: 1.173
  metal gate at 20 nm: 1.087
  mass 10 percent heavier: 0.930
  thickness, exchange and 300 K together: 0.606
Born mobility with these three = 4.4462e+05 cm2/Vs
strain inputs: D = 8.0 eV, Burgers length = 0.32 nm
strain input: Poisson ratio = 0.3
edge strain rate/charge rate (Born) = 0.832
all good
```
